Why a coherent (113) cubic film shears while (001) and (111) do not

Suppose that a thin SiGe film on a (113) silicon wafer is treated like a film on (001): the in-plane lattice is squeezed to fit the substrate, and the film is allowed to stretch along its surface normal, but nothing else. For the parameters used below, this leaves a tangential force per unit area of 0.20 GPa on a surface that nothing touches. It also gives 84 meV for a strain splitting of the conduction valleys that the same model, solved properly, puts at 102 meV. What is missing is a shear between the normal and one in-plane axis. For (001) and (111) films the simple treatment is right, and the question is what makes (113) different.

**The model**

A cubic film lies on a thick cubic substrate with parallel cube axes. The interface is flat, wide and coherent, so that every in-plane lattice vector of the film takes the length of its substrate counterpart. The misfit, relative to the film's own lattice constant, is

e = (a_sub − a_film)/a_film.

It is negative for a compressed film. Let n be the unit surface normal and G the displacement gradient, which turns a material vector v into v + Gv. Coherence says that Gv = e v for every v in the plane. It says nothing about Gn. Write Gn = e n + b, with b an unknown vector. Then

G = e I + b⊗n,

where (b⊗n)v = b(n·v). The component b_n = b·n is a stretch along the normal, added to e. A component b_t = b·t along an in-plane unit vector t slides each lattice layer over the one below. The strain is the symmetric part of G, so

ε_nn = e + b_n,  ε_nt = b_t/2.

The question is therefore whether b is parallel to n.

The top surface is free, so the stress σ obeys σn = 0 there. Since the strain is uniform, the condition holds throughout the film. With linear elasticity, σ_ij = C_ijkl ε_kl, summed over repeated indices. The part e I of the strain gives the isotropic stress (C11 + 2C12)e I = 3Ke I, where K is the bulk modulus. The stiffness is symmetric in its last two indices, so b⊗n may be used in place of its symmetric part. The traction is then

σn = 3Ke n + Γb,  Γ_ik = C_ijkl n_j n_l,

and the free surface requires

Γb = −3Ke n.  (1)

For any a ≠ 0, the number a·Γa is twice the energy density of the strain (a⊗n + n⊗a)/2, which is not zero. A stable crystal makes it positive. Γ can therefore be inverted, and b is unique.

Equation (1) settles one point at once. The misfit itself pushes purely along n. If shear appears, it comes from the way the film responds to that push.

**What symmetry forbids, and what it allows**

Rotate the whole problem about n by an angle that maps the crystal onto itself. The in-plane misfit is the same in all directions and the surface is still free, so the problem is unchanged. Its unique solution must be unchanged too. An in-plane vector that survives a rotation by 90°, 120° or 180° is zero. A (001) film has a fourfold axis along its normal and a (111) film has a threefold axis, so neither can have an in-plane part of b. The elastic response of a (110) film has a twofold axis, with the same consequence.

A (113) film has no such axis. It has one mirror plane containing the normal, which exchanges the x and y cube axes. The solution must be its own mirror image, so b has no component along [1-10]. A component along the other in-plane axis, [33-2], is permitted.

Permission is not a cause. An elastically isotropic film cut in any orientation has no linear shear, so the size of the effect must come from anisotropy.

**Where the shear comes from**

Hooke's law for a cubic crystal, in the cube axes, can be written

σ_ij = C12 δ_ij tr ε + 2C44 ε_ij − Δ δ_ij ε_ii (no sum over i),

Δ = 2C44 − C11 + C12.

For i = j = x this gives C12 tr ε + (C11 − C12)ε_xx, as it should, and for i ≠ j it gives 2C44 ε_ij. The last term is the one that knows about the cube axes, and Δ = 0 is elastic isotropy.

Insert the strain (b_i n_j + n_i b_j)/2. Its trace is b·n and its diagonal elements are b_i n_i. Multiplying the stress by n_j and summing over j gives

(Γb)_i = C44 b_i + (C12 + C44)(b·n)n_i − Δ n_i² b_i.  (2)

Now try a pure normal stretch, b = βn. Equation (2) becomes

(Γn)_i = (C12 + 2C44)n_i − Δ n_i³.  (3)

The pure stretch solves (1) if Γn is parallel to n, and in no other case. For Δ ≠ 0 this needs n_i³ = λn_i with one λ for all three components, so each component is either zero or has n_i² = λ. All nonzero components must have equal magnitude. That leaves the directions ⟨001⟩, ⟨110⟩ and ⟨111⟩. For (113) the cubes are in the ratio 1:1:27 while the components are in the ratio 1:1:3, so the film must shear.

The criterion was tested by solving the traction condition numerically for 40 orientations with indices from 0 to 5. Three came out free of shear: (001), (011) and (111).

There is a more pictorial way to read (3). The stiffness against a pure stretch along n is

Γ_nn = n·Γn = C12 + 2C44 − Δ(n_x⁴ + n_y⁴ + n_z⁴).

Turn n through a small angle θ towards t, so that dn/dθ = t. Then

dΓ_nn/dθ = −4Δ Σ n_i³ t_i = 4 t·Γn,

where the last step uses (3) and t·n = 0. The tangential force caused by a normal stretch is thus governed by the slope of the longitudinal stiffness with direction. When Δ > 0, as in the example, ⟨001⟩ is the softest direction and ⟨111⟩ the stiffest, while ⟨110⟩ is a saddle. The slope vanishes at all three. The direction [113] lies on the hillside between [001] and [111]. A film stretched along it can lower its energy by letting its lattice rows lean towards the soft side.

**The size of the shear**

Take surfaces (hhl), and set s = 2h² + l². The axes are

n = (h, h, l)/√s,  t = (l, l, −2h)/√(2s).

They are perpendicular because 2hl − 2hl = 0, and t has unit length because 2l² + 4h² = 2s. The sums needed from (2) are

Σn_i⁴ = (2h⁴ + l⁴)/s²,

Σn_i²t_i² = (h²l² + h²l² + 4h²l²)/(2s²) = 3h²l²/s²,

Σn_i³t_i = (2h³l − 2hl³)/(√2 s²) = −√2 hl(l² − h²)/s².

Hence

Γ_nn = C12 + 2C44 − Δ(2h⁴ + l⁴)/s²,

Γ_tt = C44 − 3Δh²l²/s²,

Γ_tn = √2 Δhl(l² − h²)/s².

The mirror plane removes any coupling to [1-10], so (1) reduces to two equations:

Γ_nn b_n + Γ_tn b_t = −3Ke,  (4)

Γ_tn b_n + Γ_tt b_t = 0.  (5)

They can be solved in two stages that follow the physics. First block the shear, b_t = 0. Equation (4) gives b_n = −3Ke/Γ_nn. The left side of (5) is the tangential traction, and it is not zero:

τ = −3KeΓ_tn/Γ_nn.

Something would have to hold the surface to supply this force. Now let go, while keeping the normal traction at zero. Equation (4) gives b_n = −(3Ke + Γ_tn b_t)/Γ_nn, and putting this into the left side of (5) gives the traction at any stage of the release:

τ + G* b_t,  G* = Γ_tt − Γ_tn²/Γ_nn.

It vanishes when

b_t = −τ/G* = 3KeΓ_tn/(Γ_nnΓ_tt − Γ_tn²).  (6)

During release the traction falls linearly from τ to zero, so the energy density drops by τ²/(2G*). With (5), the normal component is b_n = −3KeΓ_tt/(Γ_nnΓ_tt − Γ_tn²).

Equation (6) contains the limits. The shear vanishes at h = 0, at l = h and at l = 0, which are the three special surfaces. It changes sign with e, with Δ, and on passing through (111). Near isotropy it is proportional to Δ.

**A 6 nm film on (113)**

Take e = −0.80 %, C11 = 160 GPa, C12 = 62 GPa and C44 = 77 GPa. Then Δ = 154 − 160 + 62 = 56 GPa and 3K = 160 + 124 = 284 GPa. With h = 1 and l = 3, s = 11 and

Γ_nn = 62 + 154 − 56 × 83/121 = 177.6 GPa,

Γ_tt = 77 − 56 × 27/121 = 64.5 GPa,

Γ_tn = 56 × 24√2/121 = 15.7 GPa.

With the shear blocked, b_n = 284 × 0.008/177.6 = 1.28 %, and the leftover traction is τ = 15.7 GPa × 1.28 % = 0.20 GPa. The stiffness on release is G* = 63.1 GPa, so

b_t = −0.201/63.1 = −0.32 %,  ε_nt = −0.16 %.

The normal stretch grows slightly, to b_n = 1.31 %, and ε_nn = −0.80 % + 1.31 % = 0.51 %. The shear strain is thus almost a third of the normal strain. The energy released is small, 0.32 MJ/m³ out of 12.73 MJ/m³, or 2.5 %. A modest energy gain can go with a sizeable strain because the energy is quadratic in the shear.

The lattice planes parallel to the surface stay parallel to it, but the [113] rows that cross them lean by 0.18°. The minus sign means that they lean away from [33-2], which is towards [001], the soft side.

Other surfaces, with the misfit and constants held fixed, give ε_nt = −0.13 % for (115), −0.14 % for (114), −0.14 % for (112) and +0.05 % for (221). If C44 alone is lowered to 49 GPa, Δ vanishes and so does the (113) shear. At 35 GPa, Δ is −28 GPa and the shear is +0.14 %.

The (110) result separates this effect from another one. Unequal in-plane stresses do not by themselves imply shear. On (110) the two in-plane axes are inequivalent, yet b stays along n. On (113) both occur: the stress is −1.61 GPa along [33-2] and −1.49 GPa along [1-10], although the in-plane strain is the same in both directions.

**A crystal made of atoms**

The argument so far rests on continuum elasticity. A diamond lattice with springs for bond lengths and bond angles gives an independent check. Let d_i be the four bonds of an atom, (1,1,1), (1,−1,−1), (−1,1,−1) and (−1,−1,1), and r_i the same bonds after deformation. The energy is proportional to

Σ_i (r_i·r_i − 3)² + w Σ_{i<j} (r_i·r_j + 1)²,

a Keating model. The two sublattices are free to shift against each other. For w = 0.6, the elastic constants were extracted from the energy of small uniform strains and put into (6). The formula gives b_t/e = 0.3726 for (113). Minimizing the lattice energy directly at misfits of +0.1 % and −0.1 %, and taking half the difference to remove the part even in e, gives the same four digits.

For w = 2 the lattice is elastically isotropic, and the (113) shear disappears to within rounding. This model is in fact isotropic at any strain. The two sums then combine into one sum of (r_i·r_j − d_i·d_j)² over all ordered pairs, including i = j. With no sublattice shift, each term is [d_i·(FᵀF − I)d_j]², where F = I + G. Since Σ_i d_i⊗d_i = 4I, the total is 16 times the sum of the squared elements of FᵀF − I, which has no preferred axes. A shift adds separate positive terms because Σ_i d_i = 0, so it stays at zero.

That is a property of this lattice. In general, Δ = 0 makes the linear response isotropic, but the third-order elastic constants of a cubic crystal may still be anisotropic, and shear of order e² can then remain on (113).

The symmetry argument is sturdier. It does not use Hooke's law, and for a crystal with full cubic symmetry, such as the diamond lattice, it holds at finite strain as long as the solution that grows continuously from e = 0 stays locally unique. In the lower cubic classes 23 and m-3, the twofold axis along [110] and the mirror that exchanges x and y belong to the linear response only, and a (110) film can then shear at order e². An instability could end this by selecting one of several equivalent sheared states. At e = −3 % and w = 0.6, the lattice shows no shear on (001), (111) or (110) within numerical error, and |ε_nt| = 0.56 % on (113).

**What the shear does to the valleys**

The conduction band of Si-rich SiGe has valleys along the cube axes. To first order in strain, the edge of the valley along axis k moves by Ξ_u ε_kk plus a shift common to all valleys. The splitting between the z and x valleys is therefore

E_z − E_x = Ξ_u(ε_zz − ε_xx) = Ξ_u(b_z n_z − b_x n_x).

With b = b_n n + b_t t this becomes

E_z − E_x = Ξ_u[(8/11)b_n − (9/√242)b_t].

The first factor is n_z² − n_x² = (9 − 1)/11. The second comes from t_z n_z − t_x n_x = (−6 − 3)/√242. Take Ξ_u = 9 eV. With the shear blocked the splitting is 9 eV × (8/11) × 1.279 % = 84 meV. In the free film, b_n = 1.308 % contributes 86 meV and b_t = −0.318 % contributes 17 meV, for a total of 102 meV after rounding. Leaving out the shear underestimates the splitting by 18 % of its full value. The z valleys lie higher, so the x and y valleys are the ones favoured by strain.

**How far the numbers can be trusted**

The parameters are rough values for a Si-rich SiGe layer on silicon, not measurements on a particular film. The elastic constants matter more than one might expect, because Δ is a difference: raising C11 by 5 % lowers the shear by 17 %, and raising C44 by 5 % raises the shear by 9 %. Finite strain with rough, silicon-like third-order constants lowers its magnitude by about 2 %. A temperature change of 100 K alters the misfit by about 0.75 % of itself, taking a rough expansion difference of 6 × 10⁻⁷ per kelvin. The substrate's own elastic yielding is of relative order 3 × 10⁻⁵ for a 0.7 mm wafer. Coherence can also fail, if the film is thick enough for dislocations to form. A balance between film stress and dislocation line energy puts the critical thickness near 8 nm here, but reasonable choices for the energy of the dislocation core move this estimate between about 5 and 9 nm. The 6 nm film is therefore close to this equilibrium limit. Grown layers can stay coherent beyond it when dislocations are slow to nucleate or glide, so its coherence is an assumption of the example. If dislocations relieve a tenth of the misfit equally in both in-plane directions, linearity removes a tenth of the shear. Unequal relief changes the problem. The rotation argument then fails for (111), because a turn by 120° does not preserve an unequal in-plane strain. It still holds for (001) and (110), because a half-turn about the normal leaves every uniform in-plane strain unchanged.

The valley splitting has further corrections. Shear in the cube axes also couples neighbouring bands, which lowers the x valleys by about 3 meV in a second-order estimate. Silicon itself offers only a small conduction-band step to compressed Si-rich SiGe, so confinement needs other barriers. If such barriers confined the electrons to the 6 nm layer, hard walls would raise the x valleys by about 30 meV more than the z valleys and so reduce the total splitting. This does not alter the strain, but the 102 meV is a bulk band-edge splitting and not a subband spacing.

A flat coherent cap does not suppress the shear. Force balance carries the zero traction of the top surface down through every uniform layer, so (1) still holds in the buried film. Near the edge of a narrow mesa or gate the stress is no longer uniform, and (1) fails there. In III-V films the piezoelectric field can add its own stress, which the values above leave out. The main values are in the numerical output below.

Values computed for the example and the checks

```
Inputs C11, C12, C44: 160, 62, 77 GPa
Misfit e: -0.80 %; film thickness: 6.0 nm
Anisotropy Delta: 56.0 GPa; 3K: 284.0 GPa
(113) Gamma_nn, Gamma_tt, Gamma_tn: 177.59, 64.50, 15.71 GPa
Shear blocked: b_n = 1.2794 %
Shear blocked: tangential traction tau = 0.2010 GPa
Effective shear stiffness on release: 63.11 GPa
Free film: b_n = 1.3075 %, b_t = -0.3184 %
Free film: eps_nn = 0.5075 %, eps_nt = -0.1592 %
Tilt of [113] lattice row toward [33-2]: -0.1815 degrees
In-plane stress along [33-2]: -1.6091 GPa
In-plane stress along [1-10]: -1.4935 GPa
Energy density blocked, free: 12.730, 12.410 MJ/m^3
Energy released by shear: 2.51 % of blocked energy
Orientation (001): eps_nt = 0.0000 %
Orientation (115): eps_nt = -0.1256 %
Orientation (114): eps_nt = -0.1441 %
Orientation (113): eps_nt = -0.1592 %
Orientation (112): eps_nt = -0.1389 %
Orientation (111): eps_nt = 0.0000 %
Orientation (221): eps_nt = 0.0503 %
Orientation (110): eps_nt = 0.0000 %
Orientations scanned: 40; shear-free: [(0, 0, 1), (0, 1, 1), (1, 1, 1)]
(113), C44 = 49 GPa (isotropic): |eps_nt| = 0.0000 %
(113), C44 = 35 GPa (Delta < 0): eps_nt = 0.1445 %
Keating C12/C11, C44/C11: 0.3684, 0.4858
Keating (113) b_t/e, lattice and formula: 0.372639, 0.372638
Isotropic Keating (113) |b_t/e|: 3.1e-13
Keating at e = -3 %, (0, 0, 1): |eps_nt| = 0.0000 %
Keating at e = -3 %, (1, 1, 1): |eps_nt| = 0.0000 %
Keating at e = -3 %, (1, 1, 0): |eps_nt| = 0.0000 %
Keating at e = -3 %, (1, 1, 3): |eps_nt| = 0.5564 %
Valley deformation potential Xi_u: 9.0 eV
Free film eps_zz, eps_xx: 0.3926, -0.7425 %
Valley splitting E_z-E_x, free film: 102.16 meV
Valley splitting E_z-E_x, shear blocked: 83.74 meV
Neglected third-order elasticity: eps_nt = -0.1553 %, change -2.4 %
Sensitivity: C44 raised 5 % changes eps_nt by 9.2 %
Estimated critical thickness: 8.1 nm
Substrate compliance scale 4*h_film/h_wafer: 3.4e-05
Misfit change over 100 K, relative: 0.75 %
Band-coupling shift of x valleys (eps_yz): 3.18 meV
Hard-wall confinement difference E_x-E_z: 29.5 meV
```
